# Bauer-Fike Theorem and the Condition Number of a Simple Eigenvalue: verification in Python

```python
"""Eigenvalue sensitivity of non-Hermitian matrices.

Results under test:
  Bauer-Fike: for A = V diag(lam) V^-1, each eigenvalue mu of A+E obeys
      min_i |lam_i - mu| <= cond_p(V) * norm_p(E).
  Simple eigenvalue: the limit of the largest |change of lam| / norm_2(E)
      equals 1/|y^H x|, with x, y the unit right and left eigenvectors.
Paired model: M = [[A, B], [-B, -A]], K = diag(1, -1) in blocks; the
one-transition case has numbers a, b and frequency w = sqrt(a^2 - b^2).
Energies are in eV.
"""
import numpy as np
from scipy.linalg import eig

rng = np.random.default_rng(7)


def nearest(matrix, target):
    values = np.linalg.eigvals(matrix)
    return values[np.argmin(abs(values - target))]


def sup_from_gradient(matrix, lam, h=1e-5):
    """Supremum of |first-order change| over all E with 2-norm 1.

    The dual of the 2-norm is the nuclear norm, applied here to the
    finite-difference gradient of the eigenvalue; no eigenvectors are used.
    """
    n = len(matrix)
    gradient = np.zeros((n, n), complex)
    for i in range(n):
        for j in range(n):
            step = np.zeros((n, n))
            step[i, j] = h
            gradient[i, j] = (nearest(matrix + step, lam)
                              - nearest(matrix - step, lam)) / (2 * h)
    return np.linalg.norm(gradient, 'nuc')


def distance_to_spectrum(mu, spectrum):
    return np.min(abs(spectrum - mu))


def paired(A, B):
    return np.block([[A, B], [-B, -A]])


# ---- general complex matrix -------------------------------------------
n = 5
G = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
G = G + np.diag(2.0 * np.arange(n))
lam, left, right = eig(G, left=True, right=True)
overlap = np.array([np.vdot(left[:, k], right[:, k]) for k in range(n)])
kappa = 1 / abs(overlap)
cond_V = np.linalg.cond(right, 2)
sup_values = np.array([sup_from_gradient(G, v) for v in lam])
assert np.allclose(kappa, sup_values, rtol=1e-5)
assert np.all(kappa <= cond_V * (1 + 1e-12))

for k in range(n):
    x, y = right[:, k], left[:, k]
    eps = 1e-6
    worst = eps * np.outer(y, x.conj())
    assert abs(np.linalg.norm(worst, 2) / eps - 1) < 1e-12
    ratio = abs(nearest(G + worst, lam[k]) - lam[k]) / eps
    assert abs(ratio / kappa[k] - 1) < 1e-3
    # exact identity at finite perturbation
    E = 0.05 * (rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n)))
    mu_all, z_all = np.linalg.eig(G + E)
    m = np.argmin(abs(mu_all - lam[k]))
    z = z_all[:, m] * np.vdot(y, x) / np.vdot(y, z_all[:, m])
    assert abs((mu_all[m] - lam[k]) * np.vdot(y, x)
               - np.vdot(y, E @ z)) < 1e-10

largest_use = {1: 0.0, 2: 0.0, np.inf: 0.0}
trials = 600
for t in range(trials):
    E = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    E *= 10 ** rng.uniform(-3, 0.5)
    mus = np.linalg.eigvals(G + E)
    worst_distance = max(distance_to_spectrum(mu, lam) for mu in mus)
    for p in largest_use:
        bound = np.linalg.cond(right, p) * np.linalg.norm(E, p)
        assert worst_distance <= bound + 1e-10
        largest_use[p] = max(largest_use[p], worst_distance / bound)

# Hermitian matrix: perfectly conditioned eigenvalues
Hm = G + G.conj().T
for v in np.linalg.eigvalsh(Hm):
    assert abs(sup_from_gradient(Hm, v) - 1) < 1e-5

print("General 5x5 complex matrix (dimensionless)")
for k in range(n):
    print(f" eigenvalue {k+1}: 1/|y^H x| = {kappa[k]:.5f},"
          f" sup from gradient = {sup_values[k]:.5f}")
print(f" cond_2(V) = {cond_V:.4f}")
print(f" random perturbations tried = {trials}")
for p, used in largest_use.items():
    print(f" largest displacement/bound, p = {p}: {used:.4f}")

# ---- one paired transition --------------------------------------------
a, b = 5.0, 4.8
K2 = np.diag([1.0, -1.0])


def single(a_value, b_value):
    return paired(np.array([[a_value]]), np.array([[b_value]]))


for b_test in (0.5, 2.0, 4.0, b):
    M = single(a, b_test)
    vals, vecs = np.linalg.eig(M)
    w_test = np.sqrt(a**2 - b_test**2)
    assert abs(vals.real.max() - w_test) < 1e-10
    assert abs(sup_from_gradient(M, w_test) / (a / w_test) - 1) < 1e-5
    assert abs(np.linalg.cond(vecs) / ((a + b_test) / w_test) - 1) < 1e-9
    # moving a to b: both eigenvalues meet at zero, bound is an equality;
    # a defective matrix has eigenvalue errors near sqrt(machine epsilon)
    met = np.linalg.eigvals(single(b_test, b_test))
    reach = max(distance_to_spectrum(mu, vals) for mu in met)
    size = np.linalg.norm(single(b_test, b_test) - M, 2)
    assert abs(reach - np.linalg.cond(vecs) * size) < 1e-6

M = single(a, b)
vals, lv, rv = eig(M, left=True, right=True)
top = np.argmax(vals.real)
w = vals[top].real
x = np.real(rv[:, top] * np.sign(rv[0, top].real))
y = np.real(lv[:, top] * np.sign(lv[0, top].real))
assert np.allclose(y, K2 @ x, atol=1e-10)
kappa_w = 1 / abs(y @ x)
cond_pair = np.linalg.cond(rv)
print("One paired transition")
print(f" a = {a:.2f} eV, b = {b:.2f} eV, w = {w:.4f} eV")
print(f" right vector (X, Y) = ({x[0]:.4f}, {x[1]:.4f})")
print(f" left vector = ({y[0]:.4f}, {y[1]:.4f})")
print(f" overlap y^H x = {y @ x:.4f}")
print(f" condition number of w = {kappa_w:.4f}")
print(f" cond_2(V) = {cond_pair:.4f}")

for da in (0.01, -0.01, -0.2, -0.3):
    E = da * K2
    mus = np.linalg.eigvals(M + E).astype(complex)
    mu = mus[np.argmax(mus.real + mus.imag)]
    moved = distance_to_spectrum(mu, vals)
    size = np.linalg.norm(E, 2)
    bound = cond_pair * size
    assert moved <= bound + 1e-6
    re, im = abs(round(mu.real, 5)), abs(round(mu.imag, 5))
    print(f" change of a = {da:+.2f} eV: new w = {re:.5f} + {im:.5f}i eV")
    print(f"   displacement {moved:.5f}, first order {kappa_w*size:.5f},"
          f" bound {bound:.5f} eV")
    if abs(da) == 0.01:
        assert moved > size          # the factor cond(V) cannot be dropped
        assert (moved > kappa_w * size) == (da < 0)

print("Defective starting point a = b")
for eta in (1e-4, 1e-6):
    shift = np.linalg.eigvals(single(b + eta, b)).real.max()
    assert abs(shift / np.sqrt(2 * b * eta + eta**2) - 1) < 1e-6
    print(f" a = b = {b:.2f} eV, change of a = {eta:.0e} eV:"
          f" shift = {shift:.6f} eV, ratio = {shift/eta:.1f}")

# ---- three coupled transitions ----------------------------------------
A3 = np.array([[3.0, 0.4, 0.2], [0.4, 4.0, 0.3], [0.2, 0.3, 5.5]])
B3 = np.array([[1.5, 0.5, 0.3], [0.5, 1.2, 0.4], [0.3, 0.4, 1.0]])
assert min(np.linalg.eigvalsh(A3 + B3).min(),
           np.linalg.eigvalsh(A3 - B3).min()) > 0
M6 = paired(A3, B3)
K6 = np.diag([1.0] * 3 + [-1.0] * 3)
vals6, vecs6 = np.linalg.eig(M6)
assert np.max(abs(np.imag(vals6))) < 1e-10
print("Three coupled transitions")
for i, row in enumerate(A3):
    print(f" A row {i+1} = {row.tolist()} eV, B row = {B3[i].tolist()} eV")
for k in np.argsort(vals6.real)[3:]:
    v = vecs6[:, k]
    X2, Y2 = np.linalg.norm(v[:3])**2, np.linalg.norm(v[3:])**2
    formula = (X2 + Y2) / abs(X2 - Y2)
    h = 1e-5
    slope = (nearest(M6 + h * K6, vals6[k])
             - nearest(M6 - h * K6, vals6[k])).real / (2 * h)
    general = sup_from_gradient(M6, vals6[k])
    assert abs(general / formula - 1) < 1e-5
    assert abs(slope / formula - 1) < 1e-5
    print(f" w = {vals6[k].real:.4f} eV: condition number = {formula:.5f},"
          f" slope under rigid shift = {slope:.5f}")
print(f" cond_2(V) = {np.linalg.cond(vecs6):.4f}")

print("OK")
```

Running it gives:

```
General 5x5 complex matrix (dimensionless)
 eigenvalue 1: 1/|y^H x| = 1.20007, sup from gradient = 1.20007
 eigenvalue 2: 1/|y^H x| = 1.29259, sup from gradient = 1.29259
 eigenvalue 3: 1/|y^H x| = 2.00366, sup from gradient = 2.00366
 eigenvalue 4: 1/|y^H x| = 1.50337, sup from gradient = 1.50337
 eigenvalue 5: 1/|y^H x| = 1.99459, sup from gradient = 1.99459
 cond_2(V) = 4.7256
 random perturbations tried = 600
 largest displacement/bound, p = 1: 0.1052
 largest displacement/bound, p = 2: 0.3206
 largest displacement/bound, p = inf: 0.1111
One paired transition
 a = 5.00 eV, b = 4.80 eV, w = 1.4000 eV
 right vector (X, Y) = (0.8000, -0.6000)
 left vector = (0.8000, 0.6000)
 overlap y^H x = 0.2800
 condition number of w = 3.5714
 cond_2(V) = 7.0000
 change of a = +0.01 eV: new w = 1.43530 + 0.00000i eV
   displacement 0.03530, first order 0.03571, bound 0.07000 eV
 change of a = -0.01 eV: new w = 1.36385 + 0.00000i eV
   displacement 0.03615, first order 0.03571, bound 0.07000 eV
 change of a = -0.20 eV: new w = 0.00000 + 0.00000i eV
   displacement 1.40000, first order 0.71429, bound 1.40000 eV
 change of a = -0.30 eV: new w = 0.00000 + 0.97468i eV
   displacement 1.70587, first order 1.07143, bound 2.10000 eV
Defective starting point a = b
 a = b = 4.80 eV, change of a = 1e-04 eV: shift = 0.030984 eV, ratio = 309.8
 a = b = 4.80 eV, change of a = 1e-06 eV: shift = 0.003098 eV, ratio = 3098.4
Three coupled transitions
 A row 1 = [3.0, 0.4, 0.2] eV, B row = [1.5, 0.5, 0.3] eV
 A row 2 = [0.4, 4.0, 0.3] eV, B row = [0.5, 1.2, 0.4] eV
 A row 3 = [0.2, 0.3, 5.5] eV, B row = [0.3, 0.4, 1.0] eV
 w = 2.5341 eV: condition number = 1.13706, slope under rigid shift = 1.13706
 w = 3.7902 eV: condition number = 1.06662, slope under rigid shift = 1.06662
 w = 5.4178 eV: condition number = 1.02917, slope under rigid shift = 1.02917
 cond_2(V) = 1.8274
OK
```
